**Isotope shifts of hydrogen on a two-dimensional defect potential**

The program tests the law ν(m) = E(m) + B(m) + O(m^(−3/2)), where ν is a fundamental, E ∝ m^(−1/2) its harmonic quantum, B ∝ 1/m its leading anharmonic shift and m the isotope mass. Levels come from a sinc discrete-variable basis, and the program asserts that the lowest seven agree with those from a separate oscillator basis. It also asserts that the Taylor coefficients match symbolic derivatives and that the perturbation constants match grid energies extrapolated to infinite mass. For the protium stretch the output gives E = 255.66 meV and B = −9.79 meV, both recovered from the H and D lines, which also predict the tritium line at 144.49 meV. With a freely recoiling silicon host, inversion with bare masses gives 274.6 meV instead of the correct 260.2 meV, while reduced masses recover the correct value. A three-dimensional diagonalization shows that the second bend changes the stretch by −0.46 meV and the first bend by 0.14 meV. The thermal weight, the bound-host ratio and the tunnelling splitting are further estimates and do not test the law.

## Numerical check

```python
# Result under test: for hydrogen isotopes of mass m on one 2D defect potential,
#   fundamental(m) = hbar*omega(m) + B(m) + O(m^-3/2),  omega ~ m^-1/2,  B ~ 1/m,
# so two isotopes determine the harmonic energy and the anharmonic shift B.
# Symbols: x transverse and z along the bond (nm), r distance to the host atom,
#   V = D(1-exp(-a(r-r0)))^2 + kappa(1-cos(theta)), cos(theta) = (r0+z)/r.
# Levels come from a sinc discrete-variable basis; energies are in eV inside
# the program and in meV in the output. State labels are (n_z, n_x).
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh

D, A, R0, KAPPA = 3.5, 15.0, 0.15, 3.5        # eV, 1/nm, nm, eV
TEMPERATURE = 300.0                           # K
HOST_MASS = 28.085 * sc.atomic_mass           # silicon, kg
HOST_PHONON = 0.060                           # eV, rough host vibration energy
M_H = sc.m_p
M_D = sc.physical_constants["deuteron mass"][0]
M_T = sc.physical_constants["triton mass"][0]
K_Z = 2 * D * A**2                            # stretch force constant, eV/nm^2
K_X = KAPPA / R0**2                           # bend force constant, eV/nm^2


def hbar2_over(mass):
    """hbar^2/mass in eV nm^2."""
    return sc.hbar**2 / mass / sc.e * 1e18


def harmonic(mass):
    """Harmonic quanta (stretch, bend) in eV."""
    return np.sqrt(hbar2_over(mass) * np.array([K_Z, K_X]))


def potential(x, z):
    r = np.hypot(x, R0 + z)
    return D * (1 - np.exp(-A * (r - R0)))**2 + KAPPA * (1 - (R0 + z) / r)


def sinc_kinetic(difference, spacing, mass):
    safe = np.where(difference == 0, 1, difference)
    sign = 1 - 2 * (difference % 2)
    shape = np.where(difference == 0, np.pi**2 / 3, 2.0 * sign / safe**2)
    return hbar2_over(mass) / (2 * spacing**2) * shape


def oscillator_function(n, position, length):
    u = position / length
    base = np.exp(-u**2 / 2) / (np.pi**0.25 * np.sqrt(length))
    return base if n == 0 else np.sqrt(2) * u * base


def dvr(mass, refine=1.0):
    """Labelled levels, sorted spectrum, smallest label weight, matrix size."""
    scale = (M_H / mass)**0.25
    dx, dz = 0.007 * scale / refine, 0.005 * scale / refine
    i = np.arange(int(round(0.133 * scale / dx)))
    j = np.arange(int(round(0.160 * scale / dz)) + 1)
    x, z = (i + 0.5) * dx, -0.08 * scale + j * dz
    t_z = sinc_kinetic(j[:, None] - j, dz, mass)
    v = np.diag(potential(x[:, None], z).ravel())
    l_z, l_x = np.sqrt(hbar2_over(mass) / harmonic(mass))
    levels, spectrum, weights = {}, [], []
    for parity in (0, 1):
        t_x = (sinc_kinetic(i[:, None] - i, dx, mass)
               + (1 - 2 * parity) * sinc_kinetic(i[:, None] + i + 1, dx, mass))
        h = np.kron(t_x, np.eye(len(j))) + np.kron(np.eye(len(i)), t_z) + v
        energy, state = eigh(h, subset_by_index=[0, 6])
        spectrum.extend(energy)
        for n_z in (0, 1):
            guess = np.outer(oscillator_function(parity, x, l_x),
                             oscillator_function(n_z, z, l_z)).ravel()
            overlap = (guess @ state)**2 * 2 * dx * dz
            best = int(np.argmax(overlap))
            levels[n_z, parity] = energy[best]
            weights.append(overlap[best])
    return levels, np.sort(spectrum), min(weights), len(i) * len(j)


def fundamentals(levels):
    return np.array([levels[1, 0] - levels[0, 0], levels[0, 1] - levels[0, 0]])


def cross_term(levels):
    return levels[1, 1] - levels[1, 0] - levels[0, 1] + levels[0, 0]


def oscillator_basis(x_states, y_states, z_states, mass, points=48):
    """Lowest levels in a product oscillator basis; y_states=None means 2D."""
    u, w = np.polynomial.hermite.hermgauss(points)
    f = [np.full(points, np.pi**-0.25), np.sqrt(2) * u * np.pi**-0.25]
    for n in range(1, 40):
        f.append(np.sqrt(2 / (n + 1)) * u * f[n] - np.sqrt(n / (n + 1)) * f[n - 1])
    f = np.array(f) * np.sqrt(w)
    e_z, e_x = harmonic(mass)
    l_z, l_x = np.sqrt(hbar2_over(mass) / harmonic(mass))
    b_x, b_z = f[x_states], f[z_states]
    if y_states is None:
        b_y, y, energy_y = np.ones((1, 1)), np.zeros(1), np.zeros(1)
    else:
        b_y, y, energy_y = f[y_states], l_x * u, e_x * (np.array(y_states) + 0.5)
    rho = np.hypot((l_x * u)[:, None], y)[:, :, None]
    z = l_z * u
    rest = potential(rho, z) - K_X * rho**2 / 2 - K_Z * z**2 / 2
    t = np.einsum('ag,bg,ghi->abhi', b_x, b_x, rest, optimize=True)
    t = np.einsum('ch,dh,abhi->abcdi', b_y, b_y, t, optimize=True)
    t = np.einsum('ei,fi,abcdi->acebdf', b_z, b_z, t, optimize=True)
    diagonal = (e_x * (np.array(x_states) + 0.5)[:, None, None]
                + energy_y[:, None] + e_z * (np.array(z_states) + 0.5)).ravel()
    h = t.reshape(diagonal.size, diagonal.size) + np.diag(diagonal)
    return eigh(h, eigvals_only=True, subset_by_index=[0, 7])


def invert(nu_light, nu_heavy, m_light, m_heavy):
    """Harmonic energy and anharmonic shift of the light isotope."""
    g = np.sqrt(m_light / m_heavy)
    return ((nu_heavy - g**2 * nu_light) / (g - g**2),
            (g * nu_light - nu_heavy) / (g - g**2))


# Taylor coefficients c[i,j] of z^i x^j: closed forms against symbolic derivatives
c = {(2, 0): K_Z / 2, (0, 2): K_X / 2, (3, 0): -K_Z * A / 2,
     (1, 2): K_Z / (2 * R0) - K_X / R0, (4, 0): 7 * K_Z * A**2 / 24,
     (2, 2): -K_Z / (2 * R0**2) - 3 * K_Z * A / (4 * R0) + 3 * K_X / (2 * R0**2),
     (0, 4): (K_Z - 3 * K_X) / (8 * R0**2)}
xs, zs = sp.symbols('x z', real=True)
rs = sp.sqrt(xs**2 + (R0 + zs)**2)
v_sym = D * (1 - sp.exp(-A * (rs - R0)))**2 + KAPPA * (1 - (R0 + zs) / rs)
for (i, j), value in c.items():
    derivative = v_sym
    if i:
        derivative = sp.diff(derivative, zs, i)
    if j:
        derivative = sp.diff(derivative, xs, j)
    direct = float(derivative.subs({xs: 0, zs: 0})) / float(sp.factorial(i) * sp.factorial(j))
    assert abs(direct - value) < 1e-7 * abs(value)

# Perturbation constants for protium
w_z, w_x = harmonic(M_H)
l_z, l_x = np.sqrt(hbar2_over(M_H) / harmonic(M_H))
alpha, beta = c[3, 0] * l_z**3, c[1, 2] * l_z * l_x**2
gap = w_z**2 - 4 * w_x**2
x_zz = 1.5 * c[4, 0] * l_z**4 - 15 * alpha**2 / (4 * w_z)
x_zx = c[2, 2] * l_z**2 * l_x**2 - 3 * alpha * beta / w_z + 2 * beta**2 * w_x / gap
x_xx = 1.5 * c[0, 4] * l_x**4 - beta**2 / (2 * w_z) - beta**2 * w_z / (4 * gap)
x_xy = 2 * c[0, 4] * l_x**4 - beta**2 / w_z
shift_pt = np.array([2 * x_zz + x_zx / 2, 2 * x_xx + x_zx / 2])

# Isotope levels on the grid, and the independent oscillator-basis spectrum
lev_h, spectrum_h, weight_h, size_h = dvr(M_H)
nu_h = fundamentals(lev_h)
nu_d, nu_t = (fundamentals(dvr(m)[0]) for m in (M_D, M_T))
assert weight_h > 0.5
other = oscillator_basis(list(range(28)), None, list(range(24)), M_H)
basis_difference = np.max(np.abs(other[:7] - spectrum_h[:7]))
assert basis_difference < 2e-5

# Grid convergence of the stretch and bend
nu_fine = fundamentals(dvr(M_H, 1.3)[0])
convergence = []
for refine in (0.4, 0.6, 0.8, 1.0):
    lev, _, _, size = dvr(M_H, refine)
    convergence.append((size, np.max(np.abs(fundamentals(lev) - nu_fine))))
assert convergence[-1][1] < 1e-6
assert convergence[0][1] > 10 * convergence[2][1]

# Infinite-mass limit of the scaled anharmonic terms against perturbation theory
factors = np.array([64.0, 256.0, 1024.0])
scaled = []
for factor in factors:
    lev = dvr(M_H * factor)[0]
    scaled.append(factor * np.append(fundamentals(lev) - harmonic(M_H * factor),
                                     cross_term(lev)))
limit = np.polyfit(factors**-0.5, np.array(scaled), 2)[-1]
assert np.all(np.abs(limit - np.append(shift_pt, x_zx)) < 2e-6)
assert np.all(np.abs(nu_h - harmonic(M_H) - shift_pt) < 1e-3)

# Isotope inversion, judged by the Hessian and by tritium
omega_fit, shift_fit = invert(nu_h, nu_d, M_H, M_D)
assert np.all(np.abs(omega_fit / harmonic(M_H) - 1) < 5e-3)
g_t = np.sqrt(M_H / M_T)
nu_t_predicted = g_t * omega_fit + g_t**2 * shift_fit
assert np.all(np.abs(nu_t_predicted - nu_t) < 5e-5)
ratio_harmonic = np.sqrt(M_D / M_H)
assert np.all(nu_h / nu_d < ratio_harmonic)

# Host recoil: free host through reduced masses, bound host through two masses
mu_h, mu_d = (m * HOST_MASS / (m + HOST_MASS) for m in (M_H, M_D))
free_h, free_d = fundamentals(dvr(mu_h)[0]), fundamentals(dvr(mu_d)[0])
omega_free = harmonic(mu_h)[0]
good_fit = invert(free_h[0], free_d[0], mu_h, mu_d)[0]
bare_fit = invert(free_h[0], free_d[0], M_H, M_D)[0]
assert abs(good_fit - omega_free) < 5e-3 * omega_free
assert abs(bare_fit - omega_free) > 5 * abs(good_fit - omega_free)


def coupled_stretch(mass, host_quantum):
    a, b = hbar2_over(mass) * K_Z, hbar2_over(HOST_MASS) * K_Z
    matrix = np.array([[a, -np.sqrt(a * b)], [-np.sqrt(a * b), b + host_quantum**2]])
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1])


assert abs(coupled_stretch(M_H, 0.0) - omega_free) < 1e-10
ratio_free = coupled_stretch(M_H, 0.0) / coupled_stretch(M_D, 0.0)
ratio_bound = coupled_stretch(M_H, HOST_PHONON) / coupled_stretch(M_D, HOST_PHONON)

# Out-of-plane bend by a direct three-dimensional diagonalization
even, odd, along = list(range(0, 16, 2)), list(range(1, 17, 2)), list(range(16))
level_ee = oscillator_basis(even, even, along, M_H)
level_oe = oscillator_basis(odd, even, along, M_H)
change_3d = np.array([level_ee[3] - level_ee[0], level_oe[0] - level_ee[0]]) - nu_h
change_pt = np.array([x_zx / 2, x_xy / 2])
assert np.all(np.abs(change_3d - change_pt) < 3e-4)

# Thermal occupation and tunnelling to an equivalent tetrahedral orientation
occupation = np.exp(-nu_h[1] * sc.e / (sc.k * TEMPERATURE))
half_angle = np.arccos(-1 / 3) / 2
turning = np.arccos(1 - w_x / (2 * KAPPA))
action = 2 * R0 * quad(lambda t: np.sqrt(max(0.0, 2 * (KAPPA * (1 - np.cos(t)) - w_x / 2)
                       / hbar2_over(M_H))), turning, half_angle)[0]
splitting = w_x / np.pi * np.exp(-action)
assert splitting < 1e-9

to_cm = sc.e / (sc.h * sc.c * 100)
print(f"D = {D} eV, a = {A} 1/nm, r0 = {R0} nm, kappa = {KAPPA} eV")
print(f"force constants k, q: {K_Z:.2f}, {K_X:.2f} eV/nm^2")
print(f"mass ratios D/H, T/H: {M_D/M_H:.5f}, {M_T/M_H:.5f}")
print(f"c30, c12: {c[3,0]:.1f}, {c[1,2]:.1f} eV/nm^3")
print(f"c40, c22, c04: {c[4,0]:.0f}, {c[2,2]:.0f}, {c[0,4]:.0f} eV/nm^4")
print(f"oscillator lengths l_z, l_x (H): {l_z:.5f}, {l_x:.5f} nm")
print(f"alpha, beta (H): {alpha*1e3:.3f}, {beta*1e3:.3f} meV")
print(f"X_zz, X_zx, X_xx (H): {x_zz*1e3:.4f}, {x_zx*1e3:.4f}, {x_xx*1e3:.4f} meV")
print("same limits from grid, B_z, B_x, X_zx: "
      + ", ".join(f"{v*1e3:.4f}" for v in limit) + " meV")
print(f"perturbation B_z, B_x (H): {shift_pt[0]*1e3:.4f}, {shift_pt[1]*1e3:.4f} meV")
print(f"grid matrix size per parity: {size_h}; least label weight {weight_h:.3f}")
print(f"largest difference from oscillator basis, 7 levels: {basis_difference*1e3:.1e} meV")
for size, error in convergence:
    print(f"grid size {size}: largest error of fundamentals {error*1e3:.1e} meV")
for name, mass, nu in (("H", M_H, nu_h), ("D", M_D, nu_d), ("T", M_T, nu_t)):
    hz, hx = harmonic(mass) * 1e3
    print(f"{name} stretch: harmonic {hz:.3f}, grid {nu[0]*1e3:.3f} meV = {nu[0]*to_cm:.1f} cm^-1")
    print(f"{name} bend: harmonic {hx:.3f}, grid {nu[1]*1e3:.3f} meV = {nu[1]*to_cm:.1f} cm^-1")
print(f"H/D ratio: harmonic {ratio_harmonic:.4f}, stretch {nu_h[0]/nu_d[0]:.4f}, "
      f"bend {nu_h[1]/nu_d[1]:.4f}")
for n, name in enumerate(("stretch", "bend")):
    print(f"{name} from H and D: harmonic {omega_fit[n]*1e3:.3f}, B {shift_fit[n]*1e3:.3f} meV")
    print(f"{name} of T: predicted {nu_t_predicted[n]*1e3:.3f}, "
          f"mass-scaled H value {g_t*nu_h[n]*1e3:.3f} meV")
print(f"free host stretch, H and D: {free_h[0]*1e3:.3f}, {free_d[0]*1e3:.3f} meV")
print(f"free host stretch ratio H/D with anharmonicity: {free_h[0]/free_d[0]:.4f}")
print(f"free host harmonic stretch (H): {omega_free*1e3:.3f} meV")
print(f"inferred with reduced masses: {good_fit*1e3:.3f} meV")
print(f"inferred with bare masses: {bare_fit*1e3:.3f} meV")
print(f"harmonic H/D ratio, free host {ratio_free:.4f}, "
      f"host at {HOST_PHONON*1e3:.0f} meV {ratio_bound:.4f}")
print(f"second bend changes stretch, bend (3D): {change_3d[0]*1e3:.3f}, {change_3d[1]*1e3:.3f} meV")
print(f"perturbation estimate of these: {change_pt[0]*1e3:.3f}, {change_pt[1]*1e3:.3f} meV")
print(f"bend occupation relative to ground at {TEMPERATURE:.0f} K: {occupation:.4f}")
print(f"stretch change when bend is excited (H): {cross_term(lev_h)*1e3:.3f} meV")
print(f"tunnelling action/hbar {action:.1f}, splitting about {splitting*1e3:.0e} meV")
print("verified")
```

Printed output:

```
D = 3.5 eV, a = 15.0 1/nm, r0 = 0.15 nm, kappa = 3.5 eV
force constants k, q: 1575.00, 155.56 eV/nm^2
mass ratios D/H, T/H: 1.99901, 2.99372
c30, c12: -11812.5, 4213.0 eV/nm^3
c40, c22, c04: 103359, -142755, 6157 eV/nm^4
oscillator lengths l_z, l_x (H): 0.01274, 0.02273 nm
alpha, beta (H): -24.429, 27.724 meV
X_zz, X_zx, X_xx (H): -4.6687, -0.8976, -0.2816 meV
same limits from grid, B_z, B_x, X_zx: -9.7862, -1.0121, -0.8976 meV
perturbation B_z, B_x (H): -9.7862, -1.0121 meV
grid matrix size per parity: 627; least label weight 0.910
largest difference from oscillator basis, 7 levels: 3.7e-08 meV
grid size 112: largest error of fundamentals 2.7e-01 meV
grid size 220: largest error of fundamentals 2.1e-05 meV
grid size 405: largest error of fundamentals 2.3e-08 meV
grid size 627: largest error of fundamentals 9.0e-09 meV
H stretch: harmonic 255.660, grid 245.873 meV = 1983.1 cm^-1
H bend: harmonic 80.346, grid 79.333 meV = 639.9 cm^-1
D stretch: harmonic 180.824, grid 175.928 meV = 1419.0 cm^-1
D bend: harmonic 56.827, grid 56.321 meV = 454.3 cm^-1
T stretch: harmonic 147.760, grid 144.491 meV = 1165.4 cm^-1
T bend: harmonic 46.436, grid 46.098 meV = 371.8 cm^-1
H/D ratio: harmonic 1.4139, stretch 1.3976, bend 1.4086
stretch from H and D: harmonic 255.660, B -9.788 meV
stretch of T: predicted 144.491, mass-scaled H value 142.103 meV
bend from H and D: harmonic 80.347, B -1.013 meV
bend of T: predicted 46.098, mass-scaled H value 45.851 meV
free host stretch, H and D: 250.066, 181.947 meV
free host stretch ratio H/D with anharmonicity: 1.3744
free host harmonic stretch (H): 260.204 meV
inferred with reduced masses: 260.205 meV
inferred with bare masses: 274.600 meV
harmonic H/D ratio, free host 1.3900, host at 60 meV 1.3861
second bend changes stretch, bend (3D): -0.455, 0.136 meV
perturbation estimate of these: -0.449, 0.139 meV
bend occupation relative to ground at 300 K: 0.0465
stretch change when bend is excited (H): -0.916 meV
tunnelling action/hbar 36.0, splitting about 6e-15 meV
verified
```
